# Why uncharged floating metal fill still couples signal wires

**Q:** We put dummy copper between two signal wires to even out the metal density. It connects to nothing and carries no net charge, so I leave it out of the crosstalk estimate. With no charge, it can't act on the wires.

**A:** Zero net charge does not mean zero charge everywhere on the surface. Raise wire 1 to a positive potential. Electrons in the fill move toward it and leave positive charge on other parts of the fill. The two amounts cancel in the sum, but they sit in different places, so they produce a field. That field reaches wire 2.

**Q:** Then how much charge does it push onto wire 2? I don't know the potential of the fill, so I don't see how to start.

**A:** Treat the potential as an unknown and let the charge condition fix it. Take long parallel conductors in a linear insulator, with a grounded reference, and let $Q_i$ be the charge per length on conductor $i$. Linearity gives

$$Q_i=\sum_j C_{ij}V_j .$$

Column $j$ of $C$ lists the charges when conductor $j$ is at unit potential and all others are at zero. Field lines then leave $j$ and end on the others, so $C_{jj}>0$ and $C_{ij}\le 0$ for $i\ne j$. Reciprocity makes $C$ symmetric. Define positive branch capacitances $k_{ij}=-C_{ij}$, and let $k_{i0}=\sum_j C_{ij}\ge0$ be the branch to ground. For wires 1 and 2 and one fill line F,

$$Q_F=-k_{1F}V_1-k_{2F}V_2+C_{FF}V_F,\qquad C_{FF}=k_{1F}+k_{2F}+k_{F0}.$$

Setting $Q_F=0$ gives

$$V_F=\frac{k_{1F}V_1+k_{2F}V_2}{C_{FF}} .$$

The fill takes a weighted mean of the potentials around it, with ground entering as zero. Now hold wire 2 at zero. Its charge is

$$Q_2=-k_{12}V_1-k_{2F}V_F=-\left(k_{12}+\frac{k_{1F}k_{2F}}{k_{1F}+k_{2F}+k_{F0}}\right)V_1 .$$

The bracket is the coupling $K$ with floating fill. The first term is direct coupling past the fill; the second is the path through it. If the fill is grounded, $V_F=0$ and the second term vanishes.

**Q:** What if $k_{F0}$ is very large, or zero?

**A:** With the other branches held fixed, $k_{F0}\to\infty$ pins the fill near ground and the added term goes to zero. With $k_{F0}=0$ it becomes $k_{1F}k_{2F}/(k_{1F}+k_{2F})$, two capacitors in series. If either $k_{1F}$ or $k_{2F}$ is zero, this fill line provides no path.

**Q:** Real layouts have many pieces of fill. Could their contributions cancel?

**A:** Not in this comparison. Collect the signal wires in a block S and the islands in a block F:

$$Q_S=C_{SS}V_S+C_{SF}V_F,\qquad Q_F=C_{FS}V_S+C_{FF}V_F .$$

With $Q_F=0$, the second equation gives $V_F=-C_{FF}^{-1}C_{FS}V_S$. Inserting this in the first gives

$$Q_S=C_{\rm float}V_S,\qquad C_{\rm float}=C_{SS}-C_{SF}C_{FF}^{-1}C_{FS},$$

which is a Schur complement. Grounded fill leaves $C_{SS}$. Coupling is minus an off-diagonal entry, so for wires $i\neq j$

$$K_{{\rm float},ij}=K_{{\rm ground},ij}+\left(C_{SF}C_{FF}^{-1}C_{FS}\right)_{ij}.$$

The entries of $C_{SF}$ and $C_{FS}$ are non-positive, so their signs cancel in the product. What remains is the sign of $C_{FF}^{-1}$. Write $C_{FF}=D-N$, with $D$ its positive diagonal and $N\ge0$ the branches between islands. Since $D-N=D(1-D^{-1}N)$,

$$C_{FF}^{-1}=(1-D^{-1}N)^{-1}D^{-1}=\sum_{n=0}^{\infty}(D^{-1}N)^nD^{-1}.$$

Each row of $D^{-1}N$ sums to at most one, because $D$ also contains the branches to wires and ground. Read the entries as hopping probabilities: whatever is missing from one is the chance of leaving the islands. If every island has a capacitive route, perhaps through other islands, to a wire or to ground, the walk eventually leaves and the series converges. Every term is non-negative, so the added coupling is a sum over paths wire–island–…–island–wire, and no path subtracts.

**Q:** Is this a few per cent, or something I would notice?

**A:** Take copper wires 100 nm wide and 200 nm high in SiO$_2$ of relative permittivity 3.9. They are 300 nm apart, with solid ground planes 200 nm above and below. A fill line of the same section sits midway, leaving 100 nm gaps. I solved Laplace's equation for the cross-section by finite differences on a 5 nm square lattice, with zero normal field at side walls 600 nm beyond the wires. Summing the charges gives

$$k_{12}=1.04,\quad k_{1F}=k_{2F}=89.6,\quad k_{F0}=67.5,\quad C_{FF}=246.8\ \text{aF/µm}.$$

The path through the fill contributes $89.64^2/246.8=32.6$ aF/µm, so

$$K_{\rm float}=1.04+32.56=33.6\ \text{aF/µm},\qquad K_{\rm ground}=1.04\ \text{aF/µm}.$$

With wire 1 at 1 V and wire 2 at zero, the fill sits at $89.64/246.8=0.363$ V. Its surface carries 42.7 aC/µm of negative charge and as much positive charge.

Repeating the solution at 2.5 nm and extrapolating to zero spacing, with the error falling as the $4/3$ power of the spacing at sharp right-angled metal corners, gives 33.5 and 1.05 aF/µm. The mesh therefore matters at about half a per cent of these couplings. The fill's branches and surface charge move by up to as much: without mesh error $k_{1F}=89.3$, $k_{F0}=67.4$, $C_{FF}=246.0$ aF/µm and 42.5 aC/µm. The coupling without fill and the total wire capacitances, quoted below from the 5 nm lattice, are within about 0.3% of their values without lattice or side-wall error.

**Q:** So floating fill is worse than no fill?

**A:** Here it is. With oxide in place of the fill, the same calculation gives $K_{\rm none}=22.9$ aF/µm, so floating fill raises the coupling by nearly half of that value. But this second comparison has no fixed sign; it depends on where the fill sits.

Suppose a charge $q$ per length lies at $\mathbf r$ with both wires grounded, and it induces $Q_1$ on wire 1. Compare this with wire 1 at unit potential, wire 2 grounded and no charge at $\mathbf r$, where the potential is $\phi_1(\mathbf r)$. Reciprocity says that the charges of either state times the potentials of the other have the same sum. One sum is $Q_1\cdot1+q\phi_1(\mathbf r)$. The other is zero, so $Q_1=-q\phi_1(\mathbf r)$. A dipole $\mathbf p$ is two opposite charges a small distance apart, so it induces

$$Q_1=-\mathbf p\cdot\nabla\phi_1=\mathbf p\cdot\mathbf E_1 .$$

Here $\mathbf E_i$ is the field per volt on wire $i$, with the other wire grounded. A small square fill line in the field of wire 2 acquires $\mathbf p=\varepsilon\alpha\mathbf E_2$, where $\varepsilon$ is the permittivity of the oxide and $\alpha>0$ has the dimension of an area. The induced charge is the change in $C_{12}$, hence

$$\Delta K=-\varepsilon\alpha\,\mathbf E_1\cdot\mathbf E_2 .$$

This is the leading order for fill that is small compared with its distance to other conductors and with the scale on which the field varies.

Midway between the wires, the two fields point in opposite directions and coupling rises. At a ground plane both fields are normal to the plane and point into it, so small fill close to the plane lowers the coupling; a wide plate that spans both wires is outside this limit and need not. For a 20 nm square, the lattice solution gives:

- at the midpoint, $\mathbf E_1\cdot\mathbf E_2=-9.3\times10^{-6}$ nm$^{-2}$ and $\Delta K=+0.30$ aF/µm;
- on the same vertical line, 60 nm below the upper plane, $+2.9\times10^{-6}$ nm$^{-2}$ and $-0.094$ aF/µm.

Dividing out the fields gives $\alpha\approx2.4$ times the square's area at both places. The exact factor for a small conducting square is about 2.2. The square here is only four lattice steps wide, which makes $\alpha$ and both changes in $K$ about 8% too large. One polarizability accounts for both signs.

**Q:** Then I should ground all the fill and be done with it.

**A:** That removes most of the coupling here, but it loads the wires. The field energy per length at fixed wire potentials is $W=\tfrac12V^{T}CV$, and the true potential minimizes it among trial potentials with those wire values. Since $\partial W/\partial V_F=Q_F$, floating fill is the minimum over $V_F$; forcing $V_F=0$ cannot lower the energy. The floating solution, extended as a constant through the fill region, is also a valid trial potential for the problem with no fill. Therefore

$$W_{\rm none}\le W_{\rm float}\le W_{\rm ground}.$$

For $V_1=1$ V and $V_2=0$, $W$ is $\tfrac12C_{11}$ times $1\ \text{V}^2$, so $C_{11}$ follows the same order: 153.8, 165.7 and 198.3 aF/µm. Grounding the floating line adds 20% to the capacitance that wire 1 must charge while wire 2 is held still.

The cost changes when both wires switch. If they start at zero and move to $V$ and $-V$, wire 1 needs

$$Q_1=C_{11}V+C_{12}(-V)=(C_{11}+K)V .$$

This gives $165.7+33.6=199.3$ aF/µm for floating fill and $198.3+1.0=199.3$ aF/µm for grounded fill. They agree because symmetry holds the midway fill at zero in both cases. If both wires move to $V$, the load is $C_{11}-K$: 132.1 aF/µm floating but 197.3 aF/µm grounded.

**Q:** And if wire 2 is not driven at all?

**A:** If it starts uncharged, $Q_2=C_{21}V_1+C_{22}V_2=0$, so $V_2=KV_1/C_{22}$. By symmetry $C_{22}=C_{11}$. A 1 V step produces $33.6/165.7$ V, or 203 mV, with floating fill; 149 mV with none; and 5.3 mV with grounded fill. Without mesh error the first figure is 202 mV.

**Q:** Could I save vias by grounding some pieces?

**A:** Sometimes. Replace the fill line by two islands, each 60 nm wide, with 60 nm gaps throughout. On a 10 nm lattice, $K$ is about 37 aF/µm with both floating, 1.9 with the one nearer wire 2 grounded, and about 0.5 with both grounded. One connection removes most of the coupling in this geometry, but the remaining island still provides a path.

The connection must also be fast enough. Let a fill line of length $L$ reach ground through resistance $R$, while wire 1 ramps from zero to $V$ in time $t_r$ and wire 2 stays at zero. Charge leaves the fill through $R$:

$$L\frac{d}{dt}\left(C_{FF}V_F-k_{1F}V_1\right)=-\frac{V_F}{R}.$$

With $\tau=RC_{FF}L$ and $dV_1/dt=V/t_r$, division by $C_{FF}L$ gives

$$\frac{dV_F}{dt}+\frac{V_F}{\tau}=\frac{k_{1F}}{C_{FF}}\frac{V}{t_r}.$$

Starting from $V_F=0$, the value at the end of the ramp is

$$V_F(t_r)=\frac{k_{1F}}{C_{FF}}V\,\frac{\tau}{t_r}\left(1-e^{-t_r/\tau}\right).$$

For $\tau\gg t_r$ this is the floating value; for $\tau\ll t_r$ it is smaller by the factor $\tau/t_r$. With $L=5$ µm and $t_r=20$ ps, $\tau=t_r$ at $R=16$ kΩ, and the fill still reaches 63% of its floating potential. A good ground needs $R$ well below that.

**Q:** What if processing has left charge on the fill?

**A:** Then $V_F=C_{FF}^{-1}(Q_F-C_{FS}V_S)$, and the wire charges become

$$Q_S=C_{\rm float}V_S+C_{SF}C_{FF}^{-1}Q_F .$$

The last term is a constant offset while $Q_F$ is constant, so the coupling is unchanged. One elementary charge on the 5 µm line shifts its potential by $e/(C_{FF}L)=0.13$ mV in magnitude.

**Q:** How far would you trust these numbers for a real chip?

**A:** The dimensions and permittivity are rough illustrative values. Copper wires this narrow often sit in an insulator of lower permittivity. If it is uniform, every capacitance here scales with it, so a relative permittivity of 2.7 would give $K_{\rm float}\approx23$ aF/µm, while the voltage ratios stay the same. Real stacks often include a nitride barrier. On the 5 nm lattice, a 30 nm layer of relative permittivity 7, directly above the wires and fill, raises $K_{\rm float}$ from 33.6 to 36.8 aF/µm, between 9 and 10%, and $K_{\rm ground}$ from 1.04 to 1.07. Mesh error makes the 36.8 about 0.6% too high. Fill often comes as short tiles, whereas I assumed long lines. Two 100 nm gaps divided by the length give a rough scale for end effects: 4% for 5 µm, but 20% for 1 µm, where a three-dimensional calculation is needed. Neighbouring layers are usually separate wires, not solid planes, and I have not calculated that change. Breakdown is remote: at 1 V the largest field on the 5 nm lattice is about 0.2 MV/cm, against roughly 10 MV/cm for good oxide, although the value at a sharp corner depends on the mesh. Leakage is slow too. With a rough resistivity of $10^{12}$ Ω m, stored charge relaxes over a time $\rho\varepsilon$ of tens of seconds, so during a 20 ps edge the fill keeps its net charge.

**Q:** So in my crosstalk estimate, I keep the fill as a conductor with an unknown potential, and set its charge to zero.

**A:** Yes, if it floats. If it is tied to ground through a low enough resistance, set its potential to zero instead, and count the extra load on the wires.
